# When an elementary set of bands comes apart

This guide derives which band representations can be elementary, shows what follows when an elementary one splits across a gap, and applies both results to $s$ orbitals on the kagome lattice. At each **Predict** prompt, cover the text below and answer first.

## 1. Premises and vocabulary

Let $G$ be a space group acting unitarily on the states of a spinless electron, and let the Hamiltonian $H$ commute with $G$. The **site group** $G_q$ is the set of elements of $G$ that fix the point $q$. Two elements of $G_q$ with the same rotation part have the same translation part, so $G_q$ is no larger than the point group and is finite. It is **maximal** if no other site group properly contains it.

- **Symmetric localised Wannier functions** of a set of bands are an orthonormal basis of exponentially localised functions, finitely many per cell. They are grouped into finite-dimensional spaces $V_q$ at centres $q$, with $gV_q=V_{gq}$ for every $g\in G$.
- A **band representation** is the action of $G$ on a space that has such a basis.
- Two band representations are **equivalent** if a unitary map between their spaces commutes with $G$ and, together with its inverse, keeps exponentially localised functions exponentially localised.
- A band representation is **composite** if it is equivalent to a direct sum of two nonzero band representations, and **elementary** otherwise.
- A gapped set of bands is called **topological** here if it has no symmetric localised Wannier functions.

An equivalence commutes with translations and preserves localisation, so it gives a unitary map at each $\mathbf k$. Equivalent band representations therefore have equal symmetry traces at every $\mathbf k$.

Take one orbit of centres. The group $G_q$ acts on $V_q$ by some representation $\rho$. Choose one element $g_\alpha$ from each coset, so that $G=\bigcup_\alpha g_\alpha G_q$. The orbit then spans $\bigoplus_\alpha g_\alpha V_q$. For any $g$ we have $gg_\alpha=g_\beta h$ with $h\in G_q$, hence
$$g\,(g_\alpha v)=g_\beta\,\rho(h)v .$$
This is the induced representation $\mathrm{Ind}_{G_q}^{G}\rho$. A band representation is a direct sum of such terms, one per orbit.

## 2. Moving to maximal site groups

Suppose $K=G_{q'}$ is not maximal and is contained in a larger site group $G_q$. Let $\sigma$ be its representation on $V_{q'}$.

> **Predict.** The functions at $q'$ and at its images under $G_q$ form a cluster around $q$. What does $G_q$ do to the cluster?

It maps the cluster to itself. Write $G_q=\bigcup_\beta h_\beta K$ and define
$$U=\bigoplus_\beta h_\beta V_{q'} .$$
By the argument of Section 1, with $G_q$ in place of $G$, the space $U$ carries $\mathrm{Ind}_K^{G_q}\sigma$. Combining the cosets gives $G=\bigcup_{\alpha\beta}g_\alpha h_\beta K$, so the whole space is
$$\bigoplus_{\alpha\beta}g_\alpha h_\beta V_{q'}=\bigoplus_\alpha g_\alpha U .$$
Therefore
$$\mathrm{Ind}_K^{G}\sigma=\mathrm{Ind}_{G_q}^{G}\left(\mathrm{Ind}_K^{G_q}\sigma\right).$$
This is transitivity of induction. No function was changed: finite clusters were given a new common centre, so localisation is preserved.

Site groups have bounded order, so we can choose $G_q$ maximal. Since $G_q$ is finite, $\mathrm{Ind}_K^{G_q}\sigma$ is a direct sum of irreps $\rho_j$ (Maschke's theorem). Induction acts on each summand separately, which gives:

**Result A.** Every band representation is equivalent to a direct sum of band representations induced from irreps of maximal site groups. Every elementary one is therefore equivalent to a single such term.

> **Predict.** Does this regrouping show that every band representation with a non-maximal centre is composite?

No. If $\mathrm{Ind}_K^{G_q}\sigma$ is reducible, the band representation is composite. If it is irreducible, the band representation equals one induced from a maximal irrep, and this step does not decide whether it is elementary.

The irreducible case does occur. Let $G_q$ be the group $D_3$, and let $q'$ lie on its threefold axis with site group $C_3$. Take the irrep in which the threefold rotation is $\omega=e^{2\pi i/3}$. On the two-centre cluster, the threefold rotation and a twofold rotation are
$$A=\begin{pmatrix}\omega&0\\0&\omega^*\end{pmatrix},\qquad B=\begin{pmatrix}0&1\\1&0\end{pmatrix}.$$
A common eigenvector would be annihilated by $AB-BA$. But $\det(AB-BA)=(\omega-\omega^*)^2=-3$, so there is none, and the two-dimensional representation is irreducible.

Result A also does not say that every maximal irrep induces an elementary band representation. That has to be checked case by case, as Section 4 does for the kagome lattice.

## 3. The disconnection criterion

Let the bands of an elementary band representation split into two nonzero parts, separated by a gap at every $\mathbf k$. Because $H$ commutes with $G$, each part is invariant under $G$.

> **Predict.** Suppose both parts had symmetric localised Wannier functions. What would the union of the two sets be?

The two parts are orthogonal and together span the whole space. The union would therefore be a symmetric localised Wannier basis of the whole space, divided into two sets that $G$ does not mix. The identity map would then be an equivalence between the original band representation and a direct sum of two nonzero ones. That contradicts its being elementary.

**Result B.** If an elementary band representation splits into gapped parts, at least one part is topological.

The argument does not say which part, nor that every part is topological.

## 4. Kagome $s$ orbitals are elementary

Take the plane group $p6mm$ with lattice vectors $\mathbf a_1,\mathbf a_2$ of equal length at 120°, and set $\mathbf a_3=-\mathbf a_1-\mathbf a_2$. The 3c sites are $\mathbf r_i=\mathbf a_i/2$ plus lattice vectors.

The points fixed by a nontrivial rotation are 1a (hexagon centres, group $C_{6v}$), 2b (triangle centres, $C_{3v}$) and 3c ($C_{2v}$). A nontrivial rotation of the plane fixes one point, so none of these groups fits inside another site group. The remaining special positions, 6d and 6e, are equivalent to points $(x,0)$ and $(x,-x)$, whose reflection lines pass through the origin. Their groups lie inside a 1a group, as does the trivial group of a general point. The maximal classes are therefore 1a, 2b and 3c.

Let $C_2$ be the twofold rotation about the origin. Let $\chi_\Gamma$ and $\chi_M$ be its traces over a set of bands at $\Gamma$ and at the point $M$ with
$$\mathbf k\cdot(\mathbf a_1,\mathbf a_2,\mathbf a_3)=(0,\pi,-\pi).$$
At both points $-\mathbf k$ equals $\mathbf k$ up to a reciprocal lattice vector.

**1a.** $C_2$ takes lattice point $\mathbf R$ to $-\mathbf R$. Since $e^{i\mathbf k\cdot\mathbf R}=e^{-i\mathbf k\cdot\mathbf R}$ at both points, $\chi_\Gamma=\chi_M=\mathrm{tr}\,\rho(C_2)$.

**2b.** $C_2$ exchanges the two classes of triangle centre, so $\chi_\Gamma=\chi_M=0$.

**3c.** Use the Bloch sums
$$|\mathbf k,i\rangle=\frac{1}{\sqrt{N_c}}\sum_{\mathbf R}e^{i\mathbf k\cdot(\mathbf R+\mathbf r_i)}|\mathbf R+\mathbf r_i\rangle ,$$
where $N_c$ is the number of cells. All irreps of $C_{2v}$ are one-dimensional. Let $\eta=\pm1$ be the value for the twofold rotation about the site. Then $C_2|\mathbf k,i\rangle=\eta|-\mathbf k,i\rangle$. At our two points $-\mathbf k=\mathbf k-2\mathbf k$, with $2\mathbf k$ a reciprocal lattice vector, so
$$C_2|\mathbf k,i\rangle=\eta\,e^{-i\mathbf k\cdot\mathbf a_i}|\mathbf k,i\rangle .$$

> **Predict.** What are the two traces for $s$ orbitals, where $\eta=1$?

At $\Gamma$ the phases are $1,1,1$. At $M$ they are $1,-1,-1$. Hence $\chi_\Gamma=3$ and $\chi_M=-1$.

A 3c term contributes three bands. By Result A, a band representation with fewer than three bands can contain 1a and 2b terms but no 3c term. This gives a test:

**Trace test.** A band representation of $p6mm$ with fewer than three bands has $\chi_\Gamma=\chi_M$.

If the kagome $s$ bands were composite, each summand would have fewer than three bands and would obey the test. Their sum would then have $\chi_\Gamma=\chi_M$, whereas in fact $3\neq-1$. So the kagome $s$ band representation is elementary.

## 5. A Hamiltonian that splits it

Let $|\phi_{\mathbf R}\rangle$ be the sum of the six $s$ orbitals around hexagon centre $\mathbf R$. Consider the model
$$H=-W\sum_{\mathbf R}|\phi_{\mathbf R}\rangle\langle\phi_{\mathbf R}|-t\sum_{\langle ab\rangle}\left(|a\rangle\langle b|+|b\rangle\langle a|\right),\qquad W>0,\ t\ge0,$$
where $\langle ab\rangle$ runs over nearest-neighbour pairs. With $x_i=\mathbf k\cdot\mathbf r_i$, so that $x_1+x_2+x_3=0$, the Bloch matrix is
$$H(\mathbf k)=-W\,vv^{T}-t\,D,\qquad v_i=2\cos x_i .$$
Neighbours of types $i\neq j$ are separated by $\pm\mathbf r_l$, with $l$ the third index. Hence $D_{ij}=2\cos x_l$ and $D_{ii}=0$.

**Bounding the first term.** Its eigenvalues are $-W|v|^2,0,0$, and
$$|v|^2=6+2\sum_i\cos 2x_i=3+\left|1+e^{2ix_1}+e^{-2ix_2}\right|^2\ge3 .$$

**Bounding the second term.** Let $|\tau\rangle$ be the sum of the three orbitals on a triangle. Each site belongs to two triangles, so $\sum_\tau|\tau\rangle\langle\tau|$ has Bloch matrix $D+2$. This is non-negative, so $D\ge-2$. Each row of $D$ has absolute sum at most 4, so $D\le4$ by Gershgorin's theorem. The eigenvalues of $-tD$ thus lie between $-4t$ and $2t$.

> **Predict.** Combine the bounds. When is the lowest band separated from the other two?

Weyl's inequalities for the ordered eigenvalues $E_1\le E_2\le E_3$ give
$$E_1(\mathbf k)\le-3W+2t,\qquad E_2(\mathbf k)\ge-4t .$$
An energy gap of at least $3W-6t$ is therefore open throughout the zone if $t<W/2$. By Result B, one part must be topological.

**Which part?** At $M$, $x=(0,\pi/2,-\pi/2)$, so $v=(2,0,0)^T$ and the nonzero entries of $D$ are $D_{23}=D_{32}=2$. The levels are $-4W$ on site type 1 and $\mp2t$ on types 2 and 3. For $t<W/2$ the level $-4W$ is lowest. With the phases of Section 4:

| Part | $\chi_\Gamma$ | $\chi_M$ |
|---|---|---|
| lower band | $1$ | $1$ |
| upper pair | $2$ | $-2$ |

The upper pair fails the trace test, so it is topological.

The lower band passes, but passing is a necessary condition, so we construct its Wannier functions. Let $P(\mathbf k)$ project on the lower band. If $P(\mathbf k)v=0$ at some $\mathbf k$, the lower eigenvector would be orthogonal to $v$ and its energy would be at least $-4t$. That contradicts $E_1\le-3W+2t<-4t$. So $P(\mathbf k)v$ never vanishes. The gap makes $P(\mathbf k)$ analytic, and normalising $P(\mathbf k)v$ gives exponentially localised Wannier functions centred on the hexagons. Each is invariant under its $C_{6v}$ group, because $|\phi_{\mathbf R}\rangle$ is and $P$ commutes with $G$.

The lower band is thus induced from the trivial irrep at 1a. Adding such a band to the upper pair restores the kagome $s$ band representation, which has symmetric localised Wannier functions. An obstruction that can be removed in this way is called **fragile**.

## 6. Numerical illustration

Take the assumed model parameters $W=0.5$ eV and $t=0.1$ eV, which satisfy $t<W/2$. At $\Gamma$, $v=(2,2,2)^T$ and every off-diagonal $D_{ij}$ is 2. At $K$, take $x=(2\pi/3,2\pi/3,-4\pi/3)$. Then $v=(-1,-1,-1)^T$ and every off-diagonal $D_{ij}$ is $-1$. Diagonalising gives:

| Point | $E_1$ | $E_1$ (eV) | $E_2$ | $E_2$ (eV) | $E_3$ | $E_3$ (eV) |
|---|---|---|---|---|---|---|
| $\Gamma$ | $-12W-4t$ | −6.40 | $2t$ | 0.200 | $2t$ | 0.200 |
| $M$ | $-4W$ | −2.00 | $-2t$ | −0.200 | $2t$ | 0.200 |
| $K$ | $-3W+2t$ | −1.30 | $-t$ | −0.100 | $-t$ | −0.100 |

The bound $3W-6t$ guarantees a gap of at least 0.900 eV throughout the zone.

> **Predict.** Set $W=0$ and keep $t>0$. Do the bands still split?

No. At $K$ the doublet $-t$ now lies below the singlet $2t$, so the lower two bands touch. At $\Gamma$ the doublet $2t$ lies above the singlet $-4t$, so the upper two touch. An elementary band representation can therefore be connected or split, depending on the Hamiltonian. In the split model above, the $C_2$ trace of the upper pair changes from $2$ at $\Gamma$ to $-2$ at $M$, which identifies that pair as the topological part.